# Why neutral-vacancy electrons stay in MgO cavities but can reach titanium

**Question.** Removing a neutral oxygen atom from an oxide leaves behind the two extra electrons that gave the oxide ion its charge. In MgO they occupy the empty cavity. Why can the same two electrons settle on titanium ions in rutile TiO2?

## The mechanism

Three energies compete.

The first is the difference between an electron's energy on a cation and in the cavity. The cavity is attractive because positive ions surround it. A cation site has the opposite surroundings: its oxygen neighbours repel an electron, and what attracts the electron is the ion itself. If the ions carry their full formal charges and potentials are measured from the crystal's average, the binding of an added electron to Mg²⁺ offsets only part of that repulsion, while the binding to Ti⁴⁺ offsets nearly all of it.

The second is repulsion. Two electrons in one cavity repel each other more than two electrons on separate sites, so repulsion favours expulsion. It can act only if the cation level is within reach.

The third is lattice relaxation. Ions around an occupied site move and lower its energy. On a cation this favours a whole electron on one ion over a charge shared among several.

## The formula

**The model.** One cavity orbital $c$ is surrounded by $N$ cation orbitals $i$, with site energies $\varepsilon_c$ and $\varepsilon_M$ and

$$\Delta=\varepsilon_M-\varepsilon_c .$$

Two electrons on the same site repel by $U_c$ or $U_M$. Electrons on different sites repel by $V_{cM}$ (cavity and cation) or $V_{MM}$ (two cations). These are screened values. Hopping between cavity and cation has matrix element $-t$. The lattice is classical, and its coordinates $q_s$ are measured from the relaxed empty cavity.

**Relaxation.** A site holding $n_s$ electrons contributes the lattice energy

$$E_s(q_s)=-g_sq_sn_s+\tfrac12K_sq_s^2 .$$

Setting the derivative to zero gives $q_s=g_sn_s/K_s$. Substitution gives

$$E_s=-\frac{g_s^2n_s^2}{K_s}+\frac{g_s^2n_s^2}{2K_s}=-\lambda_sn_s^2,\qquad \lambda_s=\frac{g_s^2}{2K_s}.$$

Two electrons in the cavity therefore gain $4\lambda_c$, while two on separate cations gain $2\lambda_M$.

**Why whole electrons appear at $t=0$.** Let $P_k$ be the probability of configuration $k$, with electronic energy $\epsilon_k$ and occupations $n_s^{(k)}$. The relaxed energy is

$$E=\sum_kP_k\epsilon_k-\sum_s\lambda_s\Big(\sum_kP_kn_s^{(k)}\Big)^2 .$$

The first term is linear in the probabilities and the second is minus a convex function, so $E$ is concave. A concave function on the set of allowed probabilities reaches its minimum at a corner, where one $P_k$ equals 1. The candidates, labelled by the electrons in the cavity and on cations, are

$$E_{20}=2\varepsilon_c+U_c-4\lambda_c,$$
$$E_{11}=\varepsilon_c+\varepsilon_M+V_{cM}-\lambda_c-\lambda_M,$$
$$E_{02}=2\varepsilon_M+V_{MM}-2\lambda_M .$$

Two electrons on the same cation would have energy $2\varepsilon_M+U_M-4\lambda_M$. This lies above $E_{02}$ when $U_M-V_{MM}>2\lambda_M$, which is assumed below.

**The cost of leaving.** Subtracting $E_{20}$ gives the costs of moving one and two electrons:

$$A_1=\Delta-U_c+V_{cM}+3\lambda_c-\lambda_M,$$
$$A_2=2\Delta-U_c+V_{MM}+4\lambda_c-2\lambda_M .$$

The second electron alone costs

$$A_2-A_1=\Delta+V_{MM}-V_{cM}+\lambda_c-\lambda_M .$$

$U_c$ is absent here because the first departure has already removed it. One electron stays and one leaves when $A_1<0$ and $A_2-A_1>0$, that is, when

$$V_{cM}-V_{MM}-\lambda_c+\lambda_M<\Delta<U_c-V_{cM}-3\lambda_c+\lambda_M .$$

When this window is open, both electrons stay above it and both leave below it. Its width is $U_c+V_{MM}-2V_{cM}-2\lambda_c$. If that is negative there is no mixed ground state, and the electrons move together when $A_2$ changes sign. Increasing $\lambda_M$ raises both edges equally and so enlarges the range of $\Delta$ in which both electrons sit on cations.

**Hopping from a stable cavity pair.** Hold the lattice at the geometry of the cavity pair, $q_c=2g_c/K_c$. The cavity level is then lowered by $g_cq_c=4\lambda_c$, and moving one electron to an unrelaxed cation costs

$$G=(\varepsilon_c-4\lambda_c+\varepsilon_M+V_{cM})-(2\varepsilon_c-8\lambda_c+U_c)=\Delta-U_c+V_{cM}+4\lambda_c .$$

The paired state is a spin singlet. It connects to the normalised singlet $(|ci\rangle+|ic\rangle)/\sqrt2$ with matrix element $-\sqrt2\,t$, because either electron can hop. Summing over $N$ cations, second-order perturbation theory gives

$$\text{energy gain}=\frac{2Nt^2}{G},\qquad n_{\text{cations}}=\frac{2Nt^2}{G^2}.$$

The lattice response changes the energy only at order $t^4$: the occupations shift by order $t^2$, and the energy is stationary in the coordinates. These formulas require $G>0$ and $2Nt^2\ll G^2$. If $G<0$, the pair is unstable even in the geometry that suits it best.

**Hopping from two cation electrons.** In their relaxed geometry each occupied cation level is lowered by $g_Mq_M=2\lambda_M$. Returning one electron to the cavity costs

$$G_p=(\varepsilon_c+\varepsilon_M-2\lambda_M+V_{cM})-(2\varepsilon_M-4\lambda_M+V_{MM})=-\Delta+2\lambda_M+V_{cM}-V_{MM}.$$

Either electron can return with matrix element $-t$, so the energy gain is $2t^2/G_p$ and the cavity population is $2t^2/G_p^2$.

Spin matters only at the next order. A singlet can reach a doubly occupied orbital; a triplet cannot, by the Pauli principle. Two routes lead to a doubly occupied cavity, with total amplitude $2\sqrt2\,t^2/G_p$ and intermediate energy

$$E_D=-2\Delta+U_c-V_{MM}+4\lambda_M .$$

One route leads to each doubly occupied cation, with amplitude $\sqrt2\,t^2/G_p$ and energy $U_M-V_{MM}$. Squaring the amplitudes, dividing by the energies and counting both cations gives the singlet's advantage:

$$J=\frac{8t^4}{G_p^2E_D}+\frac{4t^4}{G_p^2(U_M-V_{MM})}=\frac{4t^4}{G_p^2}\left[\frac{2}{E_D}+\frac1{U_M-V_{MM}}\right].$$

**Where $\Delta$ comes from.** Take the crystal as point ions with formal charges. Let $I$ be the energy released when the free cation captures an electron, $\phi_M$ the lattice potential at its site, and $d$ its distance from the vacancy. Removing an O²⁻ ion removes its repulsion, so

$$\varepsilon_M=-I-e\phi_M-\frac{2e^2}{4\pi\epsilon_0d}.$$

For the cavity take a Gaussian trial function proportional to $e^{-\alpha r^2}$. Its gradient is $-2\alpha\mathbf r\psi$ and $\langle r^2\rangle=3/(4\alpha)$, so its kinetic energy is $(\hbar^2/2m)\,4\alpha^2\langle r^2\rangle=3\hbar^2\alpha/2m$. The potential of its charge cloud at distance $r$ is that of a point charge multiplied by $\operatorname{erf}(\sqrt{2\alpha}\,r)$. Hence

$$\varepsilon_c=\min_\alpha\left[\frac{3\hbar^2\alpha}{2m}-\frac{e^2}{4\pi\epsilon_0}\sum_jZ_j\frac{\operatorname{erf}(\sqrt{2\alpha}\,r_j)}{r_j}\right],$$

where $Z_j$ are the ionic charges in units of $e$ and the missing ion is left out of the sum.

## The number

**The site energies.** With rough crystal dimensions and Hartree-Fock energies for the free ions, the levels in eV are:

| | MgO | TiO2 |
|---|---:|---:|
| Binding $I$ | 14.7 | 42.5 |
| Lattice energy on cation, $-e\phi_M$ | 23.9 | 44.7 |
| Cation level far from vacancy | 9.2 | 2.3 |
| Cation level beside vacancy | −4.5 | −12.5 |
| Cavity level | −18.9 | −20.2 |
| Point-ion $\Delta$ | 14.4 | 7.7 |

The lattice potentials are measured from their average over the unit cell. With formal charges and this zero, the third row carries most of the contrast: Ti⁴⁺ binding cancels all but 2.3 eV of the lattice repulsion; for Mg²⁺, 9.2 eV remains. The individual levels depend on that choice of zero. Summing rutile as a sphere of neutral O–Ti–O units lowers all its levels, cavity included, by about 15 eV. Only $\Delta$ is independent of the choice. The final contrast in $\Delta$ is about 7 eV.

The last digits are not converged. A larger basis raises the Ti⁴⁺ binding by 0.2 eV, and a sum of seven centred Gaussians lowers both cavity levels by about 0.2 eV. The TiO2 cavity level also relies on keeping the Gaussian on the oxygen site: moved towards a Ti point charge, which has no core to exclude it, the function falls below −30 eV. The absolute values are too crude to enter the model. The estimate omits electronic polarisation, covalent bonding, finite ion size and lattice relaxation, and the ion energies omit electron correlation. With full formal charges it gives MgO the larger $\Delta$, but this order is not secure. Scaling all the ionic charges down weakens the binding to titanium faster than the repulsion it offsets, which shrinks the contrast and can even reverse it. The order of the $\Delta$ values used below is therefore an assumption of the model.

**Two parameter sets.** The following rough, round values are chosen for the regime of the two oxides, not fitted to them. Both sets share $U_c=3.0$, $U_M=4.0$, $V_{cM}=1.2$, $V_{MM}=0.5$, $\lambda_c=0.2$ and $\lambda_M=0.6$ eV. The MgO-like set has $\Delta=6.0$ eV, $N=6$ and $t=0.5$ eV; the TiO2-like set has $\Delta=0.8$ eV, $N=3$ and $t=0.1$ eV.

For the MgO-like set,

$$A_1=6.0-3.0+1.2+0.6-0.6=4.2\ \text{eV},$$
$$A_2=12.0-3.0+0.5+0.8-1.2=9.1\ \text{eV}.$$

Both electrons stay. With $G=5.0$ eV, perturbation theory puts $2(6)(0.5)^2/5.0^2=0.12$ electron on the six cations together. Diagonalizing the two-electron problem with the lattice relaxed gives 0.10, leaving 1.90 in the cavity. "In the cavity" thus allows small tails on the magnesium ions.

For the TiO2-like set,

$$A_1=0.8-3.0+1.2+0.6-0.6=-1.0\ \text{eV},$$
$$A_2=1.6-3.0+0.5+0.8-1.2=-1.3\ \text{eV}.$$

Both electrons leave. The relaxed diagonalization finds 0.99 electron on each of two Ti ions, none on the third to the printed precision, and 0.02 in the cavity. Here $G=-0.2$ eV, so the cavity pair is already unstable in its own geometry.

Without direct hopping between cations, the spins are nearly free. With $G_p=1.1$ eV and $E_D=3.3$ eV, the formula gives $J=0.295$ meV, and diagonalization at fixed geometry gives 0.291 meV. In the MgO-like set, a triplet at fixed geometry costs 5.3 eV. In the TiO2-like set, a direct cation-cation hopping of magnitude 0.1 eV would raise $J$ to about 4 or 24 meV, depending on the sign of the hopping. Real titanium also has several $d$ orbitals, whose exchange coupling is omitted here and could alter $J$, including its sign.

**Separating the causes.** Each row changes one quantity in the TiO2-like set, holds the others fixed and relaxes the lattice again.

| Change | Electrons in cavity |
|---|---:|
| None | 0.02 |
| $\Delta$ raised to 6.0 eV | 2.00 |
| $U_c$ set to zero | 1.99 |
| $\lambda_M$ set to zero | 1.01 |

With the weak hopping of the TiO2-like set, a change of site energy alone therefore switches between the two outcomes. Weak hopping matters too: with the MgO-like $N$ and $t$, lowering $\Delta$ to 0.8 eV would still leave about 0.94 electron in the cavity, with the rest spread over all six cations. Cavity repulsion drives the departure. Without cation relaxation, $A_1=-0.4$ eV and $A_2=-0.1$ eV, so one electron returns to the cavity; the other is shared equally, 0.33 on each Ti. For these parameters, relaxation both expels the second electron and pins the charge to individual ions.

**How secure is the titanium result?** At $t=0$ the mixed window runs from $\Delta=1.1$ to 1.8 eV. Without hopping, raising $\Delta$ from 0.8 eV by just over 0.3 eV would bring one electron back; with hopping, a rise of 0.28 eV is enough. At $\Delta=0.8$ eV with hopping included, the mixed state lies 0.26 eV above the ground state. At 400 K, where $k_BT=0.034$ eV, its relative population is about $5\times10^{-4}$, neglecting its spin splitting of 0.017 eV; including it gives about $4\times10^{-4}$. Adding a rough cation-cation hopping of 0.1 eV still leaves 0.97 electron on each of two Ti ions.

**Beside real oxides and gate stacks.** The cavity state of the neutral vacancy in MgO is well established. In reduced rutile, Ti³⁺ centres are observed, but calculated vacancy states depend on the density functional and on any added on-site repulsion. The narrow margin in $\Delta$ shows how such sensitivity can arise. Real gate oxides also break the assumption of identical cations in a perfect crystal. A shift of all nearby cation levels by 0.1 eV, from strain or an interface, changes $A_2-A_1$ by the same 0.1 eV. In a field of 1 MV/cm, the direct potential drop over one Ti–O distance is about 0.02 eV, well below the 0.26 eV margin. The drop is proportional to the field and reaches about 0.2 eV at 10 MV/cm, where it is no longer small. Displacement of the ions by the field adds a further shift that is not included here.

Two further omissions concern where an expelled electron goes. In MgO it could spread through a band instead of relaxing on one ion. Removing the $\lambda_M$ gain and allowing a rough half band width of 2.5 eV leaves a cost of $4.2+0.6-2.5=2.3$ eV, if the site energy and repulsion beside the vacancy are retained. In TiO2, if a rough bulk static permittivity of 100 applied even at one Ti–O distance, the attraction between the empty vacancy and a neighbouring Ti electron would be only about 0.15 eV. Screening is weaker at such short range, so this is a low estimate: electronic screening alone, with a rough permittivity of 6.5, would give about 2.3 eV. Whether more distant Ti sites compete with those beside the vacancy is therefore left open; the model decides between cavity and titanium, not among all titanium sites. The numerical output below lists the remaining values.

## Table of computed values

```
Shared inputs (eV): {'Uc': 3.0, 'Um': 4.0, 'Vcm': 1.2, 'Vmm': 0.5, 'lc': 0.2, 'lm': 0.6}
MgO-like inputs: D=6.0 eV, N=6, t=0.5 eV
MgO-like cost A1, one electron moved: 4.200 eV
MgO-like cost A2, two electrons moved: 9.100 eV
MgO-like vertical gap G of cavity pair: 5.000 eV
TiO2-like inputs: D=0.8 eV, N=3, t=0.1 eV
TiO2-like cost A1, one electron moved: -1.000 eV
TiO2-like cost A2, two electrons moved: -1.300 eV
TiO2-like vertical gap G of cavity pair: -0.200 eV
Mixed window in D at t=0: 1.10 to 1.80 eV
MgO-like electrons in cavity: 1.898 
MgO-like electrons on all cations: 0.102 
Same, from 2Nt^2/G^2: 0.120 
MgO-like vertical triplet cost: 5.270 eV
TiO2-like electrons in cavity: 0.017 
TiO2-like electrons on cations: [0.991 0.991 0.   ]
TiO2-like mixed state, electrons in cavity: 0.920 
TiO2-like mixed state above ground state: 0.261 eV
TiO2-like gap G_p: 1.100 eV
TiO2-like double-return energy E_D: 3.300 eV
TiO2-like J from formula: 0.295 meV
TiO2-like J from diagonalization: 0.291 meV
TiO2-like, D raised to 6 eV: in cavity: 1.998 
TiO2-like, Uc removed: in cavity: 1.992 
TiO2-like, lm removed: in cavity: 1.011 
TiO2-like, lm removed: on each cation: 0.330 
Couplings: g_c=40.0, g_m=60.0 eV/nm; K_c=4000.0, K_m=3000.0 eV/nm^2
MgO-like cavity-mode displacement: 0.0190 nm
TiO2-like cation-mode displacement: 0.0198 nm
Rough cells (nm): MgO 0.421; TiO2 0.459, 0.296, u=0.305
MgO nearest cation-oxygen distance: 0.2105 nm
MgO HF binding of added electron: 14.71 eV
MgO Madelung energy, cation / O site: 23.91 / -23.91 eV
MgO cation level, bulk / by vacancy: 9.20 / -4.48 eV
MgO cavity level / point-ion D: -18.93 / 14.44 eV
TiO2 nearest cation-oxygen distance: 0.1947 nm
TiO2 HF binding of added electron: 42.48 eV
TiO2 Madelung energy, cation / O site: 44.74 / -25.88 eV
TiO2 cation level, bulk / by vacancy: 2.26 / -12.53 eV
TiO2 cavity level / point-ion D: -20.22 / 7.69 eV
Point-ion D contrast, MgO minus TiO2: 6.75 eV
Model D contrast: 5.20 eV
With cation-cation hopping 0.1 eV: in cavity: 0.028 
Same, electrons on cations: [0.974 0.974 0.024]
kT at 400 K: 0.0345 eV; mixed/ground population: 5.19e-04
Shift by 1 MV/cm over one Ti-O distance: 0.0195 eV
MgO A1 + lm - half band width 2.5 eV: 2.30 eV
Vacancy-polaron attraction, permittivity 100: 0.148 eV
lm / phonon energy (0.05 eV): 12.0
```
